# Why a Stepped Infinite Well Shows Ray-Splitting Orbits in Its Spectrum

**Q.** I have a well with hard walls at $x=0$ and $x=L$. Its floor is at zero up to $x=b$ and at $V_0$ beyond. I look only at levels above the step, yet their Fourier transform has a peak for a particle bouncing between the left wall and the step. Newton's particle slows down there but never turns back. Where does the peak come from?

**A.** From the wave reflected at the step. Let

$$k=\frac{\sqrt{2mE}}{\hbar},\qquad \kappa=\frac{\sqrt{2m(E-V_0)}}{\hbar},\qquad E>V_0,$$

with the same mass $m$ on both sides. Send a wave of unit flux in from the left, measuring $x$ from the step for the moment. On the left the wave is $(e^{ikx}+r\,e^{-ikx})/\sqrt k$, on the right $t\,e^{i\kappa x}/\sqrt\kappa$. The square roots make squared amplitudes proportional to flux. Continuity of $\psi$ and $\psi'$ gives

$$\frac{1+r}{\sqrt k}=\frac{t}{\sqrt\kappa},\qquad \sqrt k\,(1-r)=\sqrt\kappa\,t .$$

Inserting $t=\sqrt{\kappa/k}\,(1+r)$ into the second equation yields $k(1-r)=\kappa(1+r)$, so

$$r=\frac{k-\kappa}{k+\kappa},\qquad t=\frac{2\sqrt{k\kappa}}{k+\kappa},\qquad r^2+t^2=1 .$$

A wave from the right sees $k$ and $\kappa$ exchanged: its reflection amplitude is $-r$ and its transmission amplitude is again $t$. Dividing by $k$,

$$r=\frac{1-\sqrt{1-V_0/E}}{1+\sqrt{1-V_0/E}} .$$

No $\hbar$ is left. Shortening the wavelength at fixed $V_0/E$ does not remove the reflection from an abrupt step. Each encounter splits the ray in two, and the branch that turns back is the non-Newtonian one.

**Q.** That explains an echo. How does an echo get into a list of energy levels?

**A.** A level exists when the wave reproduces itself after going to the walls and back. Let $c=L-b$, and let $a=(a_L,a_R)$ be the amplitudes leaving the step to the left and right. A hard wall contributes $-1$, because incident and reflected waves cancel there. The two excursions therefore multiply the amplitudes by $-e^{2ikb}$ and $-e^{2i\kappa c}$. The step then mixes them.

Before writing this down, I fix $b=fL$ with constant $f$ and define $\alpha=kf$ and $\gamma=\kappa(1-f)$, so that $kb=\alpha L$ and $\kappa c=\gamma L$. One cycle is

$$U=SP,\quad S=\begin{pmatrix}r&t\\t&-r\end{pmatrix},\quad P=-\begin{pmatrix}e^{2i\alpha L}&0\\0&e^{2i\gamma L}\end{pmatrix}.$$

A stationary state requires $Ua=a$, hence $\det(1-U)=0$. With $X=e^{2i\alpha L}$ and $Y=e^{2i\gamma L}$,

$$\det(1-U)=(1+rX)(1-rY)-t^2XY=1+rX-rY-XY,$$

where $r^2+t^2=1$ was used. Multiplication by $e^{-i(\alpha+\gamma)L}$ turns this into $-2i[\sin(kb+\kappa c)-r\sin(kb-\kappa c)]$, so the condition is

$$\sin(kb+\kappa c)=r\sin(kb-\kappa c).$$

**Q.** My usual scan varies energy in one well. You seem to be preparing to vary the width.

**A.** Yes, because that gives sharp peaks with constant weights. Hold $E$, $V_0$ and $f$ fixed, and record every width $L_j$ at which some level lies at $E$. Then $r$ is constant and every phase is linear in $L$. Keeping $V_0/E$ fixed while changing the energy would do the same job.

To count these widths, follow the eigenvalues $e^{i\theta_j}$ of the unitary matrix $U$. Differentiate $Uu_j=e^{i\theta_j}u_j$ and project on the normalised $u_j$. The terms containing $du_j/dL$ cancel, since $u_j^\dagger U=e^{i\theta_j}u_j^\dagger$, leaving

$$\frac{d\theta_j}{dL}=u_j^\dagger\left(-iU^\dagger\frac{dU}{dL}\right)u_j
=u_j^\dagger\begin{pmatrix}2\alpha&0\\0&2\gamma\end{pmatrix}u_j>0 .$$

Both eigenphases therefore increase with $L$. Each time one passes a multiple of $2\pi$, a level sits at $E$. Both cannot do so together, since $U$ would then be the unit matrix, which $t\neq0$ forbids.

The level is moving down. In the coordinate $s=x/L$ the potential is independent of $L$, while the kinetic energy scales as $L^{-2}$. The Hellmann–Feynman theorem gives $dE_n/dL=-2\langle T\rangle/L<0$. So the number $N(L)$ of levels below $E$ equals the number of passages since $L=0$.

At $L=0$, $U=-S$. Since $S$ has trace 0 and determinant $-1$, the starting phases are 0 and $\pi$. The phase at 0 moves upward and is not counted as a passage. The sum of the continuously followed phases is $\pi+2(\alpha+\gamma)L$. If $\theta_j$ now denotes the phases reduced to $(0,2\pi)$,

$$N(L)=\frac{\pi+2(\alpha+\gamma)L-\sum_j\theta_j}{2\pi}.$$

The sawtooth series $\sum_{n\ge1}\sin(n\theta)/n=(\pi-\theta)/2$ gives

$$\mathrm{Im}\sum_{n\ge1}\frac{\mathrm{Tr}\,U^n}{n}=\pi-\frac12\sum_j\theta_j .$$

Eliminating $\sum_j\theta_j$,

$$N(L)=\frac{(\alpha+\gamma)L}{\pi}-\frac12+\frac1\pi\,\mathrm{Im}\sum_{n\ge1}\frac{\mathrm{Tr}\,U^n}{n}.$$

This holds away from the jumps, with the series summed in order of $n$.

**Q.** And the trace contains the orbits?

**A.** Write out the matrix product. Every term in $\mathrm{Tr}\,U^n$ is a closed sequence of $n$ excursions, each left (L) or right (R). Successive letters LL supply $r$, RR supply $-r$, and a change of letter supplies $t$. Each excursion adds a wall factor $-1$ and its phase. Collect sequences with $p$ left and $q$ right excursions:

$$\sum_{n\ge1}\frac{\mathrm{Tr}\,U^n}{n}=\sum_{p,q}C_{pq}e^{i\Phi_{pq}L},\qquad \Phi_{pq}=2(p\alpha+q\gamma).$$

The weight $C_{pq}$ is the sum of the amplitude products divided by $n=p+q$. Differentiating $N$ gives the density of widths, understood as a distribution:

$$\sum_j\delta(L-L_j)=\frac{\alpha+\gamma}{\pi}+\frac1\pi\sum_{p,q}\Phi_{pq}C_{pq}\cos(\Phi_{pq}L).$$

A Fourier transform over $L$ therefore peaks at $\Phi_{pq}$. Dividing out the known factor $\Phi_{pq}$ leaves $C_{pq}$.

The shortest cases are direct:

- L has one reflection and one wall: $C_{10}=-r$.
- R has reflection $-r$ and one wall: $C_{01}=r$.
- LR and RL each give $t^2$; division by 2 leaves $C_{11}=t^2$.
- LLR has three starting points, cancelling the division by 3: $C_{21}=-rt^2$. Likewise $C_{12}=rt^2$.

**Q.** So a peak's weight is simply one product of amplitudes?

**A.** Not always. For $p=q=2$, LLRR has four starting points and product $-r^2t^2$, whereas LRLR has two and product $t^4$. Both have the same phase, so they interfere:

$$C_{22}=\tfrac14(-4r^2t^2+2t^4)=\tfrac12t^4-r^2t^2 .$$

For general $p,q\ge1$, let the circular sequence have $m$ blocks of L and $m$ blocks of R. The block sizes can be chosen in $\binom{p-1}{m-1}\binom{q-1}{m-1}$ ways. There are $n$ starting points, but any of the $m$ L-blocks could have been called first, so the number of sequences is $n/m$ times that product. Each has $p-m$ left reflections, $q-m$ right reflections and $2m$ crossings:

$$C_{pq}=(-1)^{p+q}\sum_{m=1}^{\min(p,q)}\frac1m\binom{p-1}{m-1}\binom{q-1}{m-1}r^{p-m}(-r)^{q-m}t^{2m}.$$

One-sided orbits have $C_{p0}=(-r)^p/p$ and $C_{0q}=r^q/q$.

The Newtonian orbits are the repeated full traverses $(LR)^m$, with contribution $t^{2m}/m$. When $V_0\to0$, $r$ vanishes and they alone survive. When $E$ approaches $V_0$ from above, $t\to0$ and each single orbit that crosses the step loses its weight. But $\gamma\to0$ too, so the peaks $(1,q)$ crowd onto $(1,0)$, and their weights $r^{q-1}t^2$ add up to $t^2/(1-r)=1+r$. Their phases cancel this sum only when $kc\gg1$; in that case the one-sided orbits dominate. Below $V_0$ the wave decays on the right, and this two-channel description no longer applies.

**Q.** Put numbers on it for a semiconductor.

**A.** Take $m=0.067\,m_e$, $V_0=0.100$ eV, $E=0.125$ eV and $f=0.38$. Then $k=0.4688$ and $\kappa=0.2097\ \mathrm{nm^{-1}}$, so

$$r=\frac{0.4688-0.2097}{0.4688+0.2097}=0.382,\qquad t^2=1-0.146=0.854 .$$

With $\alpha=0.1782$ and $\gamma=0.1300\ \mathrm{nm^{-1}}$, the left orbit lies at $\Phi_{10}=2\alpha=0.356\ \mathrm{nm^{-1}}$. It modulates the density of widths with period $2\pi/\Phi_{10}=17.6$ nm.

| Orbit $(p,q)$ | $\Phi_{pq}$ (nm⁻¹) | $C_{pq}$ |
|---|---:|---:|
| (0,1) | 0.260 | +0.382 |
| (1,0) | 0.356 | −0.382 |
| (1,1) | 0.616 | +0.854 |
| (2,1) | 0.973 | −0.326 |
| (2,2) | 1.233 | +0.240 |

The last entry is $0.365-0.125=0.240$; the negative part comes from the non-Newtonian LLRR orbit.

As a test, 294 widths up to 2999.5 nm were found by propagating the wavefunction from wall to wall. Their Fourier sum, under a Gaussian window centred at 1500 nm with standard deviation 240 nm, reproduced twelve orbit weights within $10^{-5}$. The numerical output lists all twelve.

That range is a mathematical test, not a growth plan. The 19 widths below 200 nm, weighted by $\sin^2(\pi L/200\,\mathrm{nm})$, give $+0.382$, $-0.383$ and $+0.854$ for the first three rows. You would follow measured levels through a series of wells and interpolate the widths at which they cross $E$. This needs $V_0$ reproduced from well to well, and level energies read, to a few tenths of a meV: random errors of 0.25 meV rms scatter these weights by about 0.05, and errors of 1 meV by 0.14–0.19. Peaks whose $\Phi$ values differ by less than roughly $2\pi$ divided by the length of the scan merge. Under this $\sin^2$ window, a gap of 2 to 2.5 times that is needed before the weights can be read off.

**Q.** Why doesn't the classical limit get rid of the extra peaks?

**A.** Because the ideal step stays abrupt however short the wavelength becomes. Give it a finite thickness and the classical limit returns. Consider $V(x)=V_0/(1+e^{-x/a})$, with $x$ measured from the step, and put $y=e^{-x/a}$, $\vartheta=y\,d/dy$. The Schrödinger equation, multiplied by $a^2(1+y)$, becomes

$$(\vartheta^2+a^2\kappa^2)\psi+y(\vartheta^2+a^2k^2)\psi=0 .$$

For a purely outgoing wave on the right, insert $\psi=\sum_n c_ny^{n-i\kappa a}$. Equating powers gives

$$\frac{c_n}{c_{n-1}}=-\frac{(n-1+A)(n-1+B)}{n(n-1+D)},$$

with $A=ia(k-\kappa)$, $B=-ia(k+\kappa)$ and $D=1-2i\kappa a$. This is the series of $y^{-i\kappa a}{}_2F_1(A,B;D;-y)$. On the far left, $y\to\infty$, the standard connection formula for ${}_2F_1$ gives terms in $y^{-A}$ and $y^{-B}$. Multiplied by the prefactor $y^{-i\kappa a}$, they become $y^{-ika}=e^{ikx}$, the incident wave, and $y^{ika}=e^{-ikx}$, the reflected one. The ratio of their coefficients is

$$r_a=\frac{\Gamma(A-B)\,\Gamma(B)\,\Gamma(D-A)}{\Gamma(B-A)\,\Gamma(A)\,\Gamma(D-B)} .$$

Here $A-B=2ika$, so the first gamma functions in numerator and denominator have equal modulus. Also $D-A=1-ia(k+\kappa)$ and $D-B=1+ia(k-\kappa)$. Using $|\Gamma(iu)\Gamma(1+iu)|=\pi/\sinh(\pi u)$ for $u>0$,

$$|r_a|=\frac{\sinh[\pi a(k-\kappa)]}{\sinh[\pi a(k+\kappa)]}.$$

For $a\to0$ this is the abrupt result. When $\pi a(k-\kappa)\gg1$ it tends to $e^{-2\pi a\kappa}$. Since $\kappa\propto1/\hbar$, the reflection then disappears exponentially in the classical limit at fixed $a$. The exponential belongs to this smooth profile. A linear ramp has kinks at its ends, and its reflection amplitude falls only about in proportion to $\hbar$ (the probability as $\hbar^2$).

At $a=3.0$ nm the 10–90% rise of the step is $2a\ln9=13.2$ nm, and the exponent is $2\pi a\kappa=3.95$. The wavenumber on the raised floor controls the suppression: at $E=0.101$ eV the same step would still reflect with $|r_a|=0.45$. At the original $E$, $V_0$ and $f$, the left-orbit weight found from the spectrum falls from 0.382 to 0.019 in modulus, while the traverse weight rises from 0.854 to 0.9996. The first agrees with $|r_a|$ and the second with $1-|r_a|^2$, each within $10^{-5}$.

**Q.** What would I see in my original scan, with one fixed well and varying energy?

**A.** The counting formula still holds at each $E>V_0$, but its phases and weights change during the scan. Write $K_0=\sqrt{2mV_0}/\hbar$, so $\kappa=\sqrt{k^2-K_0^2}$. In a transform over $k$, the left orbit stays at length $2b$, because its phase is $2kb$. The right orbit has local length

$$\frac{d(2\kappa c)}{dk}=\frac{2ck}{\kappa},$$

which varies with $k$: its peak is chirped. For $E\gg V_0$, $\kappa\simeq k-K_0^2/2k$, and hence $r\simeq K_0^2/4k^2=V_0/4E$. The non-Newtonian peaks fade.

For $b=30/K_0$ and $c=50/K_0$, I used Gaussian windows in $k$ with standard deviation $0.25K_0$. The left-orbit weight is negative, as $C_{10}=-r$ requires; its modulus is 0.0302 around $k=3K_0$ and 0.00395 around $8K_0$; $V_0/4E$ gives 0.0278 and 0.00391. In the first window the right-orbit peak is at $106.4/K_0$, not at $2c=100/K_0$. The local rule evaluated at the window centre gives $106.1/K_0$. The Newtonian traverse contains the same right excursion and is chirped too: its peak is at $166.2/K_0$, not at $2L=160/K_0$.

**Q.** Would real GaAs wells with an AlGaAs step and AlAs outer barriers preserve this?

**A.** The parameters are in that regime, but all the material values here are rough, and wells approaching 200 nm are far wider than typical quantum wells.

Finite outer barriers do little harm in the width scan. At the left wall, matching $e^{-ikx}+Re^{ikx}$ to a wave with decay constant $q_w$ requires $ik(R-1)=q_w(1+R)$, so

$$R=-\frac{q_w+ik}{q_w-ik}=-e^{2i\arctan(k/q_w)} .$$

The right wall has $\kappa$ in place of $k$. For 1.0 eV walls of the same mass, the added phases are 0.723 and 0.335 rad per excursion (1.03 and 0.50 rad for a wall mass of $0.15\,m_e$, closer to AlAs). The 1.0 eV is the $\Gamma$ barrier; the lower X valley of AlAs is ignored here. The added phases are constant at fixed $E$, so peak positions and moduli are unchanged; this was tested for the four lowest peaks.

Other corrections alter the numbers. With a step-layer mass of $0.077\,m_e$, speeds replace wavenumbers in $r$, because $\psi'/m$ is continuous. This raises $r$ from 0.382 to 0.411 and, through $\kappa$, raises $\Phi_{01}$ by 7%. Grading with $a=0.3$ nm alone lowers $|r|$ from 0.382 to 0.361. Nonparabolicity of 0.6 eV⁻¹ raises $k$, and thus $\Phi_{10}$, by 3.7%. It also slows the electron more on the low floor, which brings $r$ back from 0.411 to 0.38–0.40, depending on which energy-dependent mass is used in the matching.

Broadening and stray fields are more serious. A bulk-like phonon-emission lifetime of 150 fs would give a level width $\hbar/\tau=4.4$ meV, against a mean spacing of 4.7 meV at $L=200$ nm. That overstates the broadening here. The kinetic energy in the step layer, 25 meV, is below the 36 meV phonon energy, so emission must end in states below the step, and the levels at $E$ have only 11–37% of their probability in the left layer. With bulk GaAs polar coupling and no in-plane motion, the golden rule gives lifetimes of 0.4–2.2 ps for widths of 150–240 nm. The level widths are then 0.3–1.7 meV when cold, against gaps to neighbouring levels of 3.4–6.8 meV. At 300 K they are 1.8–3.7 meV for an electron without in-plane motion, but about 5 meV for one with in-plane energy $k_BT$, because emission into step-layer states is then open again. Alloy and interface scattering are not included. A field of 1 kV/cm drops 20 meV across 200 nm, compared with $E-V_0=25$ meV. The constant-floor assumption then fails. In the 200 nm scan, with the potential energy rising from the left wall, the traverse weight read at the zero-field $\Phi_{11}$ becomes $0.73-0.34i$ at 0.1 kV/cm and nearly vanishes at 1 kV/cm. For this sign of the field the left-orbit weight stays near $-0.38$ in its real part; for the opposite sign it reads $-0.16-0.11i$ at 1 kV/cm. For these parameters, phonon broadening leaves the levels resolved when cold and is comparable to the spacing at 300 K. The orbits that enter the step layer need a stray field below about 0.1 kV/cm. That is a strict limit: a charge sheet of $10^{10}$ cm⁻² gives about 1.4 kV/cm, and ionised background donors turn the traverse weight into $0.85+0.10i$ at $10^{14}$ cm⁻³ and $0.34+0.45i$ at $10^{15}$ cm⁻³.

## Table of computed values

```
mass 0.067 m_e; V0 0.100 eV; E 0.125 eV; step at f = 0.38
k = 0.4688 1/nm, kappa = 0.2097 1/nm
wavelength on low floor = 13.40 nm
r = 0.3820, t = 0.9242, r^2 = 0.1459, t^2 = 0.8541
alpha = 0.1782 1/nm, gamma = 0.1300 1/nm
first widths with a level at E (nm): 9.64 21.47 29.33 41.92 50.14 61.40
widths found up to 2999.5 nm: 294
L = 40 nm: levels below E 3, orbit sum 3.000
L = 97 nm: levels below E 9, orbit sum 9.000
L = 163 nm: levels below E 15, orbit sum 15.000
p q | Phi (1/nm) | orbit sum C | from spectrum | Newtonian part
0 1 | 0.2600 | +0.38197 | +0.38197 | 0.00000
1 0 | 0.3563 | -0.38197 | -0.38197 | 0.00000
0 2 | 0.5200 | +0.07295 | +0.07295 | 0.00000
1 1 | 0.6163 | +0.85410 | +0.85410 | 0.85410
2 0 | 0.7126 | +0.07295 | +0.07295 | 0.00000
0 3 | 0.7800 | +0.01858 | +0.01858 | 0.00000
1 2 | 0.8763 | +0.32624 | +0.32624 | 0.00000
2 1 | 0.9726 | -0.32624 | -0.32624 | 0.00000
0 4 | 1.0400 | +0.00532 | +0.00532 | 0.00000
3 0 | 1.0690 | -0.01858 | -0.01858 | 0.00000
1 3 | 1.1363 | +0.12461 | +0.12461 | 0.00000
2 2 | 1.2326 | +0.24013 | +0.24013 | 0.36475
C22 pieces: t^4/2 = 0.36475, -r^2 t^2 = -0.12461
width period of orbit 0 1: 24.17 nm
width period of orbit 1 0: 17.63 nm
width period of orbit 1 1: 10.19 nm
short scan to 200 nm uses 19 widths; weights:
  0 1: +0.382
  1 0: -0.383
  0 2: +0.071
  1 1: +0.854
graded a = 0.3 nm: |r| rule 0.36068, spectrum 0.36068, traverse 0.86991
graded a = 3.0 nm: |r| rule 0.01907, spectrum 0.01907, traverse 0.99964
walls of 1.0 eV: phases left 0.723 rad, right 0.335 rad
fixed floor, k = 3 K0: weight 0.03017, V0/4E = 0.02778
fixed floor, k = 8 K0: weight 0.00395, V0/4E = 0.00391
fixed floor, lengths in 1/K0: right orbit peak 106.43, local rule 106.07, bare 2c 100
step-layer mass 0.077 m_e (rough): r becomes 0.4113
nonparabolicity 0.6 1/eV (rough): k up by 3.7 %
phonon lifetime 150 fs, phonon 36 meV (rough)
level width: cold 4.39 meV, 300 K 7.29 meV
mean level spacing at 200 nm: 4.74 meV
spacing equals level width at L: cold 216 nm, 300 K 130 nm
field 1 kV/cm over 200 nm: 20.0 meV; E-V0 = 25.0 meV
```
